# Why self-limiting cycles reduce etch nonuniformity across a wafer: verification in Python

```python
"""
Result under test: removal per cycle in atomic-layer etching,
    E/d0 = (1-exp(-a)) (1-exp(-b)) / (1-exp(-(a+b))),
becomes independent of local flux when both doses are large.
d0    : depth removed by a complete cycle
a, b  : modification and ion-removal doses (rate constant times step time)
theta : modified fraction of surface sites
kappa : chemical side-etch rate constant / modification rate constant
sigma : sputter rate constant of unmodified sites / that of modified sites
Nonuniformity is (maximum-minimum)/(2*area mean).
Process parameters are rough chosen values for plasma etching of Ga2O3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq


def ideal_removal(a, b):
    return np.expm1(-a) * np.expm1(-b) / (-np.expm1(-(a + b)))


def sensitivity(dose, other_dose):
    return dose / np.expm1(dose) - dose / np.expm1(dose + other_dose)


def integrated_removal(a, b, kappa=0.0, sigma=0.0, cycles=4):
    """Integrate the site balances; return last-cycle removal / d0."""
    a, b = np.broadcast_arrays(np.atleast_1d(a).astype(float),
                               np.atleast_1d(b).astype(float))
    size = a.size
    theta = np.zeros(size)

    def modify(_, y):
        th = y[:size]
        return np.concatenate((a * (1 - th) - kappa * a * th,
                               kappa * a * th))

    def remove(_, y):
        th = y[:size]
        return np.concatenate((-b * th,
                               b * th + sigma * b * (1 - th)))

    for _ in range(cycles):
        removed = np.zeros(size)
        for rhs in (modify, remove):
            start = np.concatenate((theta, np.zeros(size)))
            sol = solve_ivp(rhs, (0, 1), start, method="DOP853",
                            rtol=1e-10, atol=1e-12)
            assert sol.success
            theta = sol.y[:size, -1]
            removed = removed + sol.y[size:, -1]
    return removed


def nonuniformity(values, area_coordinate):
    mean = simpson(values, x=area_coordinate)
    return (np.max(values) - np.min(values)) / (2 * mean)


# Random impacts on individual sites, without rate equations
rng = np.random.default_rng(42)
sites, test_a, test_b = 200000, 0.9, 1.4
modified = np.zeros(sites, dtype=bool)
counts = []
for cycle in range(30):
    modified[rng.integers(0, sites, int(test_a * sites))] = True
    before = modified.sum()
    modified[rng.integers(0, sites, int(test_b * sites))] = False
    if cycle >= 5:
        counts.append((before - modified.sum()) / sites)
mc_removal = np.mean(counts)
mc_formula = ideal_removal(test_a, test_b)
# Sampling error of the average is a few times 1e-4
assert abs(mc_removal - mc_formula) < 0.002

# Integrated cycles and the bound on incomplete removal
random_a = rng.uniform(0.5, 6, 30)
random_b = rng.uniform(0.5, 6, 30)
direct = integrated_removal(random_a, random_b, cycles=25)
assert np.allclose(direct, ideal_removal(random_a, random_b), atol=1e-7)
assert np.all(1 - direct <= np.exp(-random_a) + np.exp(-random_b) + 1e-7)

# Flux sensitivities from finite differences of integrated removal
step = 1e-3
for aa, bb in ((0.7, 1.2), (2.5, 1.0), (5.0, 6.0)):
    shifted = integrated_removal(
        np.array([aa*np.exp(step), aa*np.exp(-step), aa, aa]),
        np.array([bb, bb, bb*np.exp(step), bb*np.exp(-step)]), cycles=15)
    slope_a = np.log(shifted[0] / shifted[1]) / (2 * step)
    slope_b = np.log(shifted[2] / shifted[3]) / (2 * step)
    assert abs(slope_a - sensitivity(aa, bb)) < 2e-5
    assert abs(slope_b - sensitivity(bb, aa)) < 2e-5

# Rough process parameters; SI units inside calculations
density = 5.9e3                 # kg/m3
molar_mass = 0.18744            # kg/mol Ga2O3
d0 = 0.12e-9                    # m
cl_per_ga = 3
radical_pressure_mtorr = 1.0
gas_temperature = 400.0         # K
reaction_probability = 0.005
ion_current_ma_cm2 = 0.2
ion_yield = 0.3                 # Ga per ion, modified surface
bare_yield = 0.002              # Ga per ion, unmodified surface
kappa = 0.002
t_mod, t_rem = 6.0, 8.0         # s
neutral_drop, ion_drop = 0.20, 0.10
cycles_total = 100

ga_density = 2 * density * const.N_A / molar_mass
ga_sites = ga_density * d0
cl_sites = cl_per_ga * ga_sites
pressure = radical_pressure_mtorr * 1e-3 * const.torr
cl_mass = 35.45 * const.atomic_mass
neutral_flux = pressure / np.sqrt(
    2 * np.pi * cl_mass * const.k * gas_temperature)
ion_flux = ion_current_ma_cm2 * 10 / const.e
k_mod = reaction_probability * neutral_flux / cl_sites
k_rem = ion_yield * ion_flux / ga_sites
sigma = bare_yield / ion_yield
u = np.linspace(0, 1, 41)       # squared radius / squared wafer radius
neutral_factor = 1 - neutral_drop * u
ion_factor = 1 - ion_drop * u
a_map = k_mod * t_mod * neutral_factor
b_map = k_rem * t_rem * ion_factor

# Completion times by event detection
completion = []
for factor in (1.0, 1 - neutral_drop):
    def reached(_, y):
        return y[0] - 0.99
    reached.terminal = True
    run = solve_ivp(lambda _, y: k_mod * factor * (1 - y), (0, 100), [0],
                    events=reached, rtol=1e-10, atol=1e-12)
    completion.append(run.t_events[0][0])
    assert abs(completion[-1] - np.log(100)/(k_mod*factor)) < 1e-4
assert abs(completion[1]/completion[0] - 1/(1-neutral_drop)) < 1e-4

# Continuous etching, obtained from simultaneous site kinetics
def continuous_rate(km, kr):
    km, kr = np.broadcast_arrays(np.atleast_1d(km), np.atleast_1d(kr))
    run = solve_ivp(lambda _, th: km*(1-th)-kr*th, (0, 40),
                    np.zeros(km.size), method="DOP853",
                    rtol=1e-10, atol=1e-12)
    return kr * run.y[:, -1]

cont = continuous_rate(k_mod*neutral_factor, k_rem*ion_factor)
km_map, kr_map = k_mod*neutral_factor, k_rem*ion_factor
assert np.allclose(cont, km_map*kr_map/(km_map+kr_map), rtol=1e-6)
short = 1e-4
chopped = ideal_removal(km_map*short, kr_map*short) / short
assert np.allclose(chopped, cont, rtol=1e-5)
rate_shift = continuous_rate(
    k_mod*np.array([np.exp(step), np.exp(-step), 1, 1]),
    k_rem*np.array([1, 1, np.exp(step), np.exp(-step)]))
cont_sa = np.log(rate_shift[0]/rate_shift[1])/(2*step)
cont_sb = np.log(rate_shift[2]/rate_shift[3])/(2*step)
assert abs(cont_sa + cont_sb - 1) < 1e-5

# Logarithmic growth: slowing without a plateau
def log_growth(dose):
    run = solve_ivp(lambda _, h: dose*np.exp(-h), (0, 1), [0],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    return run.y[0, -1]

log_sens = []
for dose in (a_map[0], 10*a_map[0]):
    numeric = np.log(log_growth(dose*np.exp(step)) /
                     log_growth(dose*np.exp(-step))) / (2*step)
    assert abs(numeric - dose/((1+dose)*np.log1p(dose))) < 1e-5
    log_sens.append(numeric)

# Side-etching laws and the best modification dose
dose_grid = np.linspace(5, 12, 351)
chemical = integrated_removal(dose_grid, 40.0, kappa=kappa, cycles=2)
chemical_formula = (kappa*dose_grid/(1+kappa)
                    - np.expm1(-(1+kappa)*dose_grid)/(1+kappa)**2)
assert np.allclose(chemical, chemical_formula, atol=1e-7)
absolute_slope = dose_grid * np.gradient(chemical, dose_grid)
unmodified = (kappa+np.exp(-(1+kappa)*dose_grid))/(1+kappa)
assert np.allclose(absolute_slope[2:-2],
                   (dose_grid*unmodified)[2:-2], atol=1e-5)
best_x = brentq(lambda x: (x-1)*np.exp(-x)-kappa, 2, 30)
best_a = best_x/(1+kappa)
scan_best = dose_grid[2+np.argmin(absolute_slope[2:-2])]
# The scan spacing is 0.02 and the minimum is flat
assert abs(scan_best-best_a) < 0.06
best_slope = best_a*(kappa+np.exp(-best_x))/(1+kappa)
b_test = np.array([1.0, 4.0, 8.0])
sputtered = integrated_removal(40.0, b_test, sigma=sigma, cycles=2)
sputter_formula = (1-np.exp(-b_test)
                   + sigma*(b_test-1+np.exp(-b_test)))
assert np.allclose(sputtered, sputter_formula, atol=1e-7)

# Wafer results
ale = integrated_removal(a_map, b_map, cycles=4)
assert np.allclose(ale, ideal_removal(a_map, b_map), atol=1e-7)
spread_bound = np.exp(-a_map.min()) + np.exp(-b_map.min())
assert np.ptp(ale) <= spread_bound
nu_ale = nonuniformity(ale, u)
nu_cont = nonuniformity(cont, u)
short_ion = integrated_removal(a_map, 0.05*b_map, cycles=5)
nu_short_ion = nonuniformity(short_ion, u)
assert nu_short_ion > 5*nu_ale
leaky = integrated_removal(a_map, b_map, kappa, sigma)
nu_leaky = nonuniformity(leaky, u)
assert nu_cont > 5*nu_leaky
nu_chemical = nonuniformity(integrated_removal(a_map, b_map, kappa), u)
nu_sputter = nonuniformity(
    integrated_removal(a_map, b_map, sigma=sigma), u)
multipliers = np.array([0.25, 0.5, 1.0, 1.5, 2.0, 4.0])
scan_nu = np.array([nonuniformity(
    integrated_removal(m*a_map, m*b_map, kappa, sigma), u)
    for m in multipliers])
assert 0 < np.argmin(scan_nu) < len(multipliers)-1

# Separate estimates of effects outside the ideal model
slow_fraction, slow_ratio = 0.10, 0.20
one_site = -np.expm1(-a_map)
two_sites = ((1-slow_fraction)*one_site
             - slow_fraction*np.expm1(-slow_ratio*a_map))
residual_fraction = 0.001
purge_bound = residual_fraction*k_mod*t_rem
ion_energy, energy_drop = 40.0, 1.0
plateau = np.sqrt(1-energy_drop*u/ion_energy)
cont_time = cycles_total*d0*ale[0]/(d0*cont[0])


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Random-hit test removal/d0", mc_removal)
show("Cycle-law test removal/d0", mc_formula)
show("Ga2O3 density", density/1000, "g/cm3")
show("Complete removal d0", d0*1e9, "nm")
show("Ga sites per cycle", ga_sites/1e4, "cm^-2")
show("Cl atoms to saturate", cl_sites/1e4, "cm^-2")
show("Radical pressure", radical_pressure_mtorr, "mTorr")
show("Gas temperature", gas_temperature, "K")
show("Centre neutral flux", neutral_flux/1e4, "cm^-2 s^-1")
show("Reaction probability", reaction_probability)
show("Centre ion current", ion_current_ma_cm2, "mA/cm2")
show("Centre ion flux", ion_flux/1e4, "cm^-2 s^-1")
show("Modified-surface yield", ion_yield, "Ga/ion")
show("Centre k_m", k_mod, "s^-1")
show("Centre k_r", k_rem, "s^-1")
print(f"Step times modification, ion: {t_mod:.1f}, {t_rem:.1f} s")
print(f"Edge flux drops neutral, ion: {100*neutral_drop:.0f}, "
      f"{100*ion_drop:.0f} %")
print(f"Dose a centre, edge: {a_map[0]:.3f}, {a_map[-1]:.3f}")
print(f"Dose b centre, edge: {b_map[0]:.3f}, {b_map[-1]:.3f}")
print(f"99% modification time centre, edge: {completion[0]:.3f}, "
      f"{completion[1]:.3f} s")
print(f"Ideal removal/cycle centre, edge: {d0*1e9*ale[0]:.5f}, "
      f"{d0*1e9*ale[-1]:.5f} nm")
print(f"Centre sensitivities S_a, S_b: "
      f"{sensitivity(a_map[0], b_map[0]):.5f}, "
      f"{sensitivity(b_map[0], a_map[0]):.5f}")
show("Ideal removal range/d0", 100*np.ptp(ale), "%")
show("Bound on range/d0", 100*spread_bound, "%")
show("Ideal ALE nonuniformity", 100*nu_ale, "%")
show("Continuous nonuniformity", 100*nu_cont, "%")
print(f"Continuous sensitivities neutral, ion: "
      f"{cont_sa:.4f}, {cont_sb:.4f}")
show("Ion step cut to 5%: time", 0.05*t_rem, "s")
show("Ion step cut to 5%: nonuniformity", 100*nu_short_ion, "%")
print(f"Depth after {cycles_total} ideal cycles centre, edge: "
      f"{cycles_total*d0*1e9*ale[0]:.3f}, "
      f"{cycles_total*d0*1e9*ale[-1]:.3f} nm")
show("ALE exposure time without purges", cycles_total*(t_mod+t_rem), "s")
show("Continuous time for same centre depth", cont_time, "s")
print(f"Log-growth sensitivity at a, 10a: "
      f"{log_sens[0]:.4f}, {log_sens[1]:.4f}")
show("Chemical side-etch ratio kappa", kappa)
show("Unmodified-surface yield", bare_yield, "Ga/ion")
show("Sputter ratio sigma", sigma)
show("Nonuniformity with chemical etching", 100*nu_chemical, "%")
show("Nonuniformity with sputtering", 100*nu_sputter, "%")
show("Nonuniformity with both side channels", 100*nu_leaky, "%")
print(f"Removal/cycle with both, centre, edge: {d0*1e9*leaky[0]:.5f}, "
      f"{d0*1e9*leaky[-1]:.5f} nm")
show("Best modification dose, chemical channel only", best_a)
show("Absolute sensitivity at that dose, over d0", best_slope)
for m, value in zip(multipliers, scan_nu):
    print(f"Both steps times {m:.2f}: nonuniformity {100*value:.3f} %")
print(f"Slow sites: fraction {slow_fraction:.2f}, "
      f"relative reaction probability {slow_ratio:.2f}")
print(f"Complete ion removal, one/two site kinds: nonuniformity "
      f"{100*nonuniformity(one_site, u):.3f}, "
      f"{100*nonuniformity(two_sites, u):.3f} %")
print(f"Purge residue {100*residual_fraction:.1f}% of neutral flux: "
      f"extra uptake at most {100*purge_bound:.3f} % of a layer")
print(f"Ion energy centre, edge: {ion_energy:.1f}, "
      f"{ion_energy-energy_drop:.1f} eV")
show("Nonuniformity if d0 varies as root ion energy",
     100*nonuniformity(plateau, u), "%")
print("tests ok")
```

It prints:

```
Random-hit test removal/d0: 0.4971
Cycle-law test removal/d0: 0.4969
Ga2O3 density: 5.9 g/cm3
Complete removal d0: 0.12 nm
Ga sites per cycle: 4.549e+14 cm^-2
Cl atoms to saturate: 1.365e+15 cm^-2
Radical pressure: 1 mTorr
Gas temperature: 400 K
Centre neutral flux: 2.95e+17 cm^-2 s^-1
Reaction probability: 0.005
Centre ion current: 0.2 mA/cm2
Centre ion flux: 1.248e+15 cm^-2 s^-1
Modified-surface yield: 0.3 Ga/ion
Centre k_m: 1.081 s^-1
Centre k_r: 0.8232 s^-1
Step times modification, ion: 6.0, 8.0 s
Edge flux drops neutral, ion: 20, 10 %
Dose a centre, edge: 6.484, 5.187
Dose b centre, edge: 6.585, 5.927
99% modification time centre, edge: 4.261, 5.327 s
Ideal removal/cycle centre, edge: 0.11965, 0.11901 nm
Centre sensitivities S_a, S_b: 0.00991, 0.00909
Ideal removal range/d0: 0.532 %
Bound on range/d0: 0.8254 %
Ideal ALE nonuniformity: 0.2674 %
Continuous nonuniformity: 7.879 %
Continuous sensitivities neutral, ion: 0.4324, 0.5676
Ion step cut to 5%: time: 0.4 s
Ion step cut to 5%: nonuniformity: 4.534 %
Depth after 100 ideal cycles centre, edge: 11.965, 11.901 nm
ALE exposure time without purges: 1400 s
Continuous time for same centre depth: 213.4 s
Log-growth sensitivity at a, 10a: 0.4304, 0.2352
Chemical side-etch ratio kappa: 0.002
Unmodified-surface yield: 0.002 Ga/ion
Sputter ratio sigma: 0.006667
Nonuniformity with chemical etching: 0.3915 %
Nonuniformity with sputtering: 0.4697 %
Nonuniformity with both side channels: 0.5881 %
Removal/cycle with both, centre, edge: 0.12520, 0.12374 nm
Best modification dose, chemical channel only: 8.171
Absolute sensitivity at that dose, over d0: 0.01858
Both steps times 0.25: nonuniformity 5.864 %
Both steps times 0.50: nonuniformity 2.631 %
Both steps times 1.00: nonuniformity 0.588 %
Both steps times 1.50: nonuniformity 0.510 %
Both steps times 2.00: nonuniformity 0.638 %
Both steps times 4.00: nonuniformity 1.160 %
Slow sites: fraction 0.10, relative reaction probability 0.20
Complete ion removal, one/two site kinds: nonuniformity 0.204, 0.608 %
Purge residue 0.1% of neutral flux: extra uptake at most 0.865 % of a layer
Ion energy centre, edge: 40.0, 39.0 eV
Nonuniformity if d0 varies as root ion energy: 0.6329 %
tests ok
```
